# Adaptive damping of the SCF iteration by a quadratic energy model: verification in Python

```python
"""Adaptive damping (quadratic energy model, backtracking) for potential-mixing SCF.
Au-like layered electron gas in SI units. Tested by independent roads (quadrature,
finite differences, root finding): free energy, chi0, slope, curvature, exact
model-error identity, dielectric spectrum, acceptance intervals, rate bounds."""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import brentq
from scipy.special import spence, expit

hbar, me, e, eps0, eV = sc.hbar, sc.m_e, sc.e, sc.epsilon_0, sc.e
a_lat, Ng, Temp = 0.408e-9, 48, 1000.0
L, nbar, kT = 4*a_lat, 4/a_lat**3, sc.k*Temp
dz, Ntot, D2 = L/Ng, nbar*L, me/(np.pi*hbar**2)
z = dz*np.arange(Ng)
q = 2*np.pi*np.fft.fftfreq(Ng, dz)
fourier = lambda k: np.real(np.fft.ifft(k[:, None]*np.fft.fft(np.eye(Ng), axis=0), axis=0))
Tz = fourier(hbar**2*q**2/(2*me))
KH = fourier(np.where(q != 0, e**2/(eps0*np.where(q != 0, q, 1.0)**2), 0.0))
kF = (3*np.pi**2*nbar)**(1/3)
kTF2 = e**2*me*kF/(eps0*np.pi**2*hbar**2)
kerker = fourier(q**2/(q**2 + kTF2))
V0, W, w = 1.0*eV, 2.0*eV, 0.1e-9
Vext = -V0*np.cos(16*np.pi*z/L) + W*np.exp(-(z - L/2)**2/(2*w**2))
cx = -(3/np.pi)**(1/3)*e**2/(4*np.pi*eps0)      # v_x = cx n^(1/3)
a_try, sigma, tol = 0.8, 0.1, 1e-4*eV
ip = lambda u, v: dz*np.dot(u, v)
rms = lambda u: np.sqrt(np.mean(u**2))
close = lambda x, y, rel: abs(x - y) <= rel*abs(y)

def F1(eta):
    small = -spence(1 + np.exp(-np.abs(eta)))
    return np.where(eta > 0, eta**2/2 + np.pi**2/6 - small, small)

class State:
    """One diagonalisation: density, output potential, residual, free energy."""
    def __init__(s, V):
        s.V = V
        x, s.C = np.linalg.eigh((Tz + np.diag(V))/kT)
        target = Ntot/(D2*kT)
        mu = brentq(lambda m: np.logaddexp(0, m - x).sum() - target,
                    x[0] - 100, x[0] + target + 1, xtol=1e-14, rtol=1e-15)
        s.eta = mu - x
        s.occ = D2*kT*np.logaddexp(0, s.eta)
        s.n = s.C**2 @ s.occ/dz
        A0 = mu*kT*Ntot - D2*kT**2*F1(s.eta).sum()
        VH = KH @ s.n
        s.E = ip(Vext, s.n) + 0.5*ip(VH, s.n) + 0.75*cx*dz*np.sum(s.n**(4/3))
        Vout = Vext + VH + cx*s.n**(1/3)
        s.R = Vout - Vout.mean() - V
        s.I = A0 - ip(V, s.n) + s.E
    def K(s):
        return KH + np.diag(cx*s.n**(-2/3)/3)
    def chi0(s):
        f = expit(s.eta)
        de = s.eta[:, None] - s.eta[None, :]
        near = np.abs(de) < 1e-5
        Wij = np.where(near, -D2*(f[:, None] + f[None, :])/2,
                       -(s.occ[:, None] - s.occ[None, :])/(kT*np.where(near, 1.0, de)))
        Pm = (s.C[:, :, None]*s.C[:, None, :]).reshape(Ng, -1)
        g = s.C**2 @ f
        return ((Pm*Wij.ravel()) @ Pm.T + D2*np.outer(g, g)/f.sum())/dz

def model(s0, s1, al, dV):
    dn = s1.n - s0.n
    sl = ip(s0.R, dn)/al
    cu = -ip(dV, dn)/al + ip(dn, s0.K() @ dn)/al**2
    err = s1.I - s0.I - sl*al - cu*al**2/2
    return sl, cu, err, abs(err)/max(abs(s1.I - s0.I), 1e-300)

print(f"a = {a_lat:.4e} m, L = {L:.4e} m, nbar = {nbar:.4e} m^-3, N = {Ntot:.4e} m^-2")
print(f"T = {Temp:.0f} K, kT = {kT:.4e} J, D = {D2:.4e} J^-1 m^-2, grid = {Ng}")
print(f"V0 = {V0:.4e} J, W = {W:.4e} J, w = {w:.1e} m, trial alpha = {a_try}, sigma = {sigma}")
print(f"kF = {kF:.4e} 1/m, kTF = {kTF2**.5:.4e} 1/m, qmin = {q[1]:.4e} 1/m")
print(f"Thomas-Fermi estimate 1+kTF^2/qmin^2 = {1 + kTF2/q[1]**2:.3f}")

# 1. free energy from its definition: kinetic - TS + E, by quadrature
s0 = State(Vext - Vext.mean())
Idef = s0.E + np.sum(s0.occ*np.einsum('ai,ab,bi->i', s0.C, Tz, s0.C))
for et in s0.eta[s0.eta > -40]:
    fun = lambda x: (expit(et - x)*(x - np.logaddexp(0, x - et))
                     - expit(x - et)*np.logaddexp(0, et - x))
    Idef += D2*kT**2*quad(fun, 0, max(et, 0) + 60, points=[et] if et > 0 else None,
                          limit=300, epsabs=1e-11, epsrel=1e-12)[0]
assert close(s0.I, Idef, 1e-9)
print(f"start: I = {s0.I:.8f} J/m^2 (definition {Idef:.8f}), rms R = {rms(s0.R):.4e} J")

# 2-4. slope, curvature, neglected term t, along dV = R
dV = s0.R
X0 = s0.chi0()
line = lambda al: State(s0.V + al*dV)
h = 2e-3*eV/np.abs(dV).max()
m2, m1, p1, p2 = [line(k*h) for k in (-2, -1, 1, 2)]
dn_fd = (m2.n - 8*m1.n + 8*p1.n - p2.n)/(12*h)
dn1 = X0 @ dV
assert rms(dn_fd - dn1) < 1e-5*rms(dn1)
slope = ip(s0.R, dn1)
curv = -ip(dV, dn1) + ip(dn1, s0.K() @ dn1)
t = ip(dV, (p1.chi0() - m1.chi0()) @ s0.R)/(2*h)
slope_fd = (m2.I - 8*m1.I + 8*p1.I - p2.I)/(12*h)
curv_fd = (-m2.I + 16*m1.I - 30*s0.I + 16*p1.I - p2.I)/(12*h*h)
assert slope < 0 and close(slope, slope_fd, 1e-5) and close(curv + t, curv_fd, 1e-4)
print(f"s = {slope:.5f} J/m^2 (finite diff {slope_fd:.5f})")
print(f"c = {curv:.4f}, t = {t:.4f}, c+t = {curv + t:.4f} J/m^2 (finite diff {curv_fd:.4f})")
print(f"-s/c = {-slope/curv:.5f}, -s/(c+t) = {-slope/(curv + t):.5f}")
hs = 2.5*h
mp_, mm_ = model(s0, line(hs), hs, dV), model(s0, line(-hs), -hs, dV)
assert close((mp_[0] - mm_[0])/hs, t, 1e-2)
print(f"secant slope drift d(s~)/d(alpha) = {(mp_[0] - mm_[0])/(2*hs):.4f}, t/2 = {t/2:.4f} J/m^2")

# 5. cubic coefficient (here A0'''[dV^3] = t since dV = R) and exact identity
E3 = lambda n, d: dz*np.sum(-2/9*cx*n**(-5/3)*d**3)
coef, coef_fd = -t/12 + E3(s0.n, dn1)/6, (mp_[2] - mm_[2])/(2*hs**3)
assert abs(coef - coef_fd) < 2e-2*(abs(t)/12 + abs(E3(s0.n, dn1))/6)
print(f"E'''[dn^3] = {E3(s0.n, dn1):.4f}; cubic coefficient = {coef:.4f} (measured {coef_fd:.4f}) J/m^2")
al = 0.2
s1 = line(al)
nodes, wts = np.polynomial.legendre.leggauss(80)
tau, wts = (nodes + 1)/2, wts/2
trap = sum(wt*ip(al*dV, line(al*ta).n) for ta, wt in zip(tau, wts)) - ip(al*dV, s0.n + s1.n)/2
dn = s1.n - s0.n
xrem = sum(wt*(1 - ta)**2*E3(s0.n + ta*dn, dn)/2 for ta, wt in zip(tau, wts))
md = model(s0, s1, al, dV)
assert abs(md[2] - trap - xrem) < 1e-6*(abs(trap) + abs(xrem))
print(f"alpha = {al}: I-phi = {md[2]:.6e}, trapezoid = {trap:.6e}, exchange = {xrem:.6e} J/m^2")
r1, r2 = model(s0, line(0.01), 0.01, dV)[3], model(s0, line(0.005), 0.005, dV)[3]
print(f"model ratio r: {md[3]:.3e} (alpha 0.2), {r1:.3e} (0.01), {r2:.3e} (0.005)")
Msym = np.diag([1, 0.04]) @ np.array([[1, 0.9], [0.9, 1]])
wneg = np.linalg.eigvalsh((Msym + Msym.T)/2)[0]
assert wneg < 0
print(f"2x2: M=diag(1,0.04), P=[[1,0.9],[0.9,1]], min eig sym(MP) = {wneg:.4f}")

# 6. fixed point and dielectric spectrum on zero-mean functions
Q = null_space(np.ones((1, Ng)))
eye = np.eye(Ng - 1)
st = s0
for _ in range(80):
    st = State(st.V + 0.5*kerker @ st.R)
for _ in range(5):
    M = -Q.T @ st.chi0() @ Q
    eps = eye + Q.T @ st.K() @ Q @ M
    st = State(st.V + Q @ np.linalg.solve(eps, Q.T @ st.R))
assert rms(st.R) < 1e-9*eV
mv, mU = np.linalg.eigh(M)
assert mv[0] > 0
Mh, Mih = (mU*mv**.5) @ mU.T, (mU*mv**-.5) @ mU.T
lam, U = np.linalg.eigh(eye + Mh @ Q.T @ st.K() @ Q @ Mh)
lmin, lmax = lam[0], lam[-1]
hj = 2e-4*eV
J = np.array([Q.T @ (State(st.V - hj*u).R - State(st.V + hj*u).R)/(2*hj) for u in Q.T]).T
lfd = np.sort(np.linalg.eigvals(J).real)
assert lmin > 0 and close(lfd[0], lmin, 1e-4) and close(lfd[-1], lmax, 1e-4)
kant = ((lmax - lmin)/(lmax + lmin))**2
B = M @ np.linalg.inv(eps)
Bev = np.linalg.eigvalsh((B + B.T)/2)
print(f"I* = {st.I:.8f} J/m^2, I0-I* = {s0.I - st.I:.6f} J/m^2")
print(f"lambda_min = {lmin:.5f}, lambda_max = {lmax:.4f} (finite diff {lfd[0]:.5f}, {lfd[-1]:.4f})")
print(f"2/lmax = {2/lmax:.5f}, 2/(lmin+lmax) = {2/(lmin + lmax):.5f}, kappa = {lmax/lmin:.3f}")
print(f"Kantorovich factor = {kant:.4f}, cond(M eps^-1) = {Bev[-1]/Bev[0]:.2f}")
print(f"M eigenvalues {mv[0]:.3e} .. {mv[-1]:.3e} J^-1 m^-3")
print(f"min eig sym(eps) = {np.linalg.eigvalsh((eps + eps.T)/2)[0]:.4f}")

# model minimiser versus true line minimiser: relative error O(|R|)
u = Q.T @ (s0.V - st.V)
u = u/np.abs(Q @ eps @ u).max()
errs = []
for amp in (20e-3*eV, 10e-3*eV):
    sa = State(st.V + amp*Q @ u)
    sl, cu, _, r = model(sa, State(sa.V + a_try*sa.R), a_try, sa.R)
    def grad(x):
        sx = State(sa.V + x*sa.R)
        return ip(sx.R, sx.chi0() @ sa.R)/abs(sl)
    atrue = brentq(grad, -0.5*sl/cu, -1.5*sl/cu, xtol=1e-12)
    errs.append(-sl/cu/atrue - 1)
    print(f"max|R| = {amp:.3e} J: model {-sl/cu:.6f}, true {atrue:.6f}, rel err {errs[-1]:.3e}, r {r:.2e}")
assert abs(errs[0]/errs[1] - 2) < 0.3 and abs(errs[0]) < 0.05

# 7-8. acceptance intervals and an uphill step that the residual test accepts if it is tried
aE = lambda R: (R @ M @ R)/(R @ M @ eps @ R)
aR = lambda R: (R @ eps @ R)/np.sum((eps @ R)**2)
top = Mih @ U[:, -1]
top /= np.linalg.norm(top)
beta = max(np.logspace(-1, 2, 61), key=lambda b: aR(top + b*mU[:, 0])/aE(top + b*mU[:, 0]))
Rl = top + beta*mU[:, 0]
Rl *= 20e-3*eV/np.abs(Q @ Rl).max()
sb = State(st.V - Q @ np.linalg.solve(eps, Rl))
AE, AR = aE(Rl), aR(Rl)
assert 1/lmax <= AE <= 1/lmin and AR > 1.1*AE
assert close(sb.I - st.I, 0.5*dz*Rl @ B @ Rl, 2e-2)
rootE = brentq(lambda x: State(sb.V + x*sb.R).I - sb.I, AE, 3*AE)
rootR = brentq(lambda x: rms(State(sb.V + x*sb.R).R)/rms(sb.R) - 1, AR, 3*AR)
assert close(rootE, 2*AE, 2e-2) and close(rootR, 2*AR, 2e-2)
up = State(sb.V + (AE + AR)*sb.R)
gE, gR = (up.I - st.I)/(sb.I - st.I), rms(up.R)/rms(sb.R)
assert 1 < gE < Bev[-1]/Bev[0] and gR < 1
print(f"two-mode R: beta = {beta:.3f}, max|R| = {20e-3*eV:.3e} J, I-I* = {sb.I - st.I:.4e} J/m^2")
print(f"quadratic I-I* = {0.5*dz*Rl @ B @ Rl:.4e} J/m^2")
print(f"2aE = {2*AE:.4f} (root {rootE:.4f}), 2aR = {2*AR:.4f} (root {rootR:.4f})")
print(f"alpha = {AE + AR:.4f}: energy gap x {gE:.4f}, residual x {gR:.4f}")
x = 1.0
for k in range(1, 40):
    x *= 1 - (2 - 4.0**-k)
assert close(x*x, float(mp.qp(0.25))**2, 1e-12)
print(f"stalled simple decrease: energy fraction left = {x*x:.5f}")

# 7, 9. rate bounds on the linear map with random residuals
gap = lambda R: 0.5*R @ B @ R
alow = min(a_try, (1 - sigma)/lmax)
rate = 1 - 2*sigma*alow*lmin
rng = np.random.default_rng(1)
worstK = worstA = 0.0
for _ in range(300):
    R = Mih @ U @ (rng.normal(size=Ng - 1)*10**rng.uniform(-2, 0, Ng - 1))
    assert gap(R - 1.99/lmax*eps @ R) < gap(R)
    worstK = max(worstK, gap(R - aE(R)*eps @ R)/gap(R))
    al = a_try
    while gap(R - al*eps @ R) > gap(R) - sigma*al*(R @ M @ R):
        al /= 2
    assert alow <= al <= 2*(1 - sigma)*aE(R)*(1 + 1e-10)
    worstA = max(worstA, gap(R - al*eps @ R)/gap(R))
assert worstK <= kant and worstA <= rate
print(f"worst model-step factor {worstK:.4f} <= {kant:.4f}")
print(f"alpha_low = {alow:.5f}, worst Armijo factor {worstA:.4f} <= {rate:.4f}")

def scf(P, rule, a0, maxit=800, trace=False):
    s, nev, uphill = s0, 0, 0
    for it in range(maxit):
        if rms(s.R) < tol:
            break
        d, al = P @ s.R, a0
        while True:
            new = State(s.V + al*d)
            nev += 1
            sl, cu, _, r = model(s, new, al, d)
            ok = {'fixed': True, 'armijo': new.I <= s.I + sigma*al*sl,
                  'or': new.I < s.I or rms(P @ new.R) < rms(d)}[rule]
            if trace and it == 0:
                print(f" alpha {al:.4f}: dI {new.I - s.I:+.4f}, s~ {sl:.3f}, c~ {cu:.2f} J/m^2,"
                      f" r {r:.3f}, R x {rms(P @ new.R)/rms(d):.3f}, accept {ok}")
            if ok or al < 0.01:
                break
            al = min(-sl/cu, 0.9*al) if (sl < 0 < cu and r < 0.1) else al/2
        uphill += new.I > s.I
        s = new
    return s, it, nev, uphill    # if maxit runs out, it is one less than the steps taken

print(f"SCF runs, tolerance rms R < {tol:.3e} J; first 'or' line search:")
one = np.eye(Ng)
runs = [("or, P=1", one, 'or', a_try, 800), ("Armijo, P=1", one, 'armijo', a_try, 800),
        ("fixed 0.8", one, 'fixed', a_try, 60),
        ("fixed 2/(lmin+lmax)", one, 'fixed', 2/(lmin + lmax), 800),
        ("or, Kerker", kerker, 'or', a_try, 800)]
res = {}
for name, P, rule, a0, mx in runs:
    s, it, nev, uph = scf(P, rule, a0, mx, trace=(name == "or, P=1"))
    res[name] = s
    print(f"{name}: steps {it}, diagonalisations {nev}, uphill {uph}, rms R {rms(s.R):.2e} J")
assert rms(res["Armijo, P=1"].R) < tol and abs(res["Armijo, P=1"].I - st.I) < 1e-6
assert rms(res["fixed 0.8"].R) > 100*tol
print("ALL CHECKS PASSED")
```

Running it gives:

```
a = 4.0800e-10 m, L = 1.6320e-09 m, nbar = 5.8895e+28 m^-3, N = 9.6117e+19 m^-2
T = 1000 K, kT = 1.3806e-20 J, D = 2.6073e+37 J^-1 m^-2, grid = 48
V0 = 1.6022e-19 J, W = 3.2044e-19 J, w = 1.0e-10 m, trial alpha = 0.8, sigma = 0.1
kF = 1.2036e+10 1/m, kTF = 1.7018e+10 1/m, qmin = 3.8500e+09 1/m
Thomas-Fermi estimate 1+kTF^2/qmin^2 = 20.538
start: I = -2.00696621 J/m^2 (definition -2.00696621), rms R = 1.1895e-18 J
s = -219.09888 J/m^2 (finite diff -219.09888)
c = 4145.2662, t = -99.5823, c+t = 4045.6838 J/m^2 (finite diff 4045.6839)
-s/c = 0.05286, -s/(c+t) = 0.05416
secant slope drift d(s~)/d(alpha) = -49.7912, t/2 = -49.7912 J/m^2
E'''[dn^3] = 108.7284; cubic coefficient = 26.4199 (measured 26.4222) J/m^2
alpha = 0.2: I-phi = 1.566076e-01, trapezoid = 3.788897e-02, exchange = 1.187187e-01 J/m^2
model ratio r: 3.764e-03 (alpha 0.2), 1.313e-05 (0.01), 3.141e-06 (0.005)
2x2: M=diag(1,0.04), P=[[1,0.9],[0.9,1]], min eig sym(MP) = -0.1504
I* = -8.29929291 J/m^2, I0-I* = 6.292327 J/m^2
lambda_min = 0.95313, lambda_max = 20.1048 (finite diff 0.95313, 20.1048)
2/lmax = 0.09948, 2/(lmin+lmax) = 0.09498, kappa = 21.093
Kantorovich factor = 0.8271, cond(M eps^-1) = 25.26
M eigenvalues 2.448e+45 .. 1.010e+47 J^-1 m^-3
min eig sym(eps) = 0.9416
max|R| = 3.204e-21 J: model 0.051487, true 0.051491, rel err -8.285e-05, r 1.07e-05
max|R| = 1.602e-21 J: model 0.051488, true 0.051490, rel err -4.150e-05, r 5.38e-06
two-mode R: beta = 11.220, max|R| = 3.204e-21 J, I-I* = 4.0054e-06 J/m^2
quadratic I-I* = 4.0054e-06 J/m^2
2aE = 0.3521 (root 0.3521), 2aR = 0.5483 (root 0.5483)
alpha = 0.4502: energy gap x 1.3234, residual x 0.9037
stalled simple decrease: energy fraction left = 0.47408
worst model-step factor 0.8215 <= 0.8271
alpha_low = 0.04477, worst Armijo factor 0.9086 <= 0.9915
SCF runs, tolerance rms R < 1.602e-23 J; first 'or' line search:
 alpha 0.8000: dI +713.1942, s~ -182.559, c~ 2702.33 J/m^2, r 0.008, R x 11.038, accept False
 alpha 0.0676: dI -5.3454, s~ -222.121, c~ 4230.15 J/m^2, r 0.001, R x 0.334, accept True
or, P=1: steps 48, diagonalisations 96, uphill 0, rms R 1.27e-23 J
Armijo, P=1: steps 48, diagonalisations 96, uphill 0, rms R 1.27e-23 J
fixed 0.8: steps 59, diagonalisations 60, uphill 30, rms R 2.34e-17 J
fixed 2/(lmin+lmax): steps 98, diagonalisations 98, uphill 0, rms R 1.43e-23 J
or, Kerker: steps 9, diagonalisations 9, uphill 0, rms R 1.50e-23 J
ALL CHECKS PASSED
```
